# Mean velocity in a collisionless flight from the energy gained

## Problem

In a Monte Carlo simulation of transport, an electron alternates between free flights and collisions. During a flight it stays in one band with energy $E(\mathbf k)$, measured from the band edge, and feels a force $\mathbf F$ that is uniform in space and constant in time. For an electron in an electric field, $\mathbf F$ points against the field. A flight lasts a time $\tau$ and takes the wavevector from $\mathbf k_0$ to $\mathbf k_1$.

(a) Prove that the time-averaged velocity component along the force is

$$
\langle v_F\rangle=\frac{E(\mathbf k_1)-E(\mathbf k_0)}{F\tau},\qquad F=|\mathbf F| .
$$

Which properties of the band does the proof need? What follows for a full Bloch period?

(b) Several flights take place under the same force, separated by instantaneous collisions. How must their energy gains be combined to give the time-averaged velocity?

(c) For the Kane band $E(1+\alpha E)=\hbar^2k^2/2m$, with $\mathbf F$ along $x$, find $\langle v_x\rangle$ in terms of the end values of $k_x$ and $E$. Examine its limits, and compare it with the average of the two end velocities.

(d) Evaluate two flights with rough values for the $\Gamma$ valley of GaAs: $m=0.067\,m_e$, a gap $E_g=1.42$ eV and $\alpha=1/E_g$. The field is 20 kV/cm. Flight A lasts 200 fs and starts at $k_x=-0.10$, $k_y=0.20$ nm$^{-1}$. Flight B lasts 50 fs and starts at $k_x=0.25$, $k_y=-0.10$ nm$^{-1}$. In both, $k_z=0$.

(e) What happens to the law when other bands take part?

(f) How well do the assumptions suit a real GaAs device?

## Solution

### (a) The proof

The electron is a wave packet, narrow in $\mathbf k$ compared with the scale on which the band changes. Its semiclassical equations are

$$
\hbar\frac{d\mathbf k}{dt}=\mathbf F,\qquad
\mathbf v=\frac1\hbar\nabla_{\mathbf k}E+\mathbf v_\perp,\qquad \mathbf F\cdot\mathbf v_\perp=0 .
$$

The term $\mathbf v_\perp$ allows for a sideways velocity, which some bands have and which is discussed in part (e). The chain rule gives the rate of change of the band energy:

$$
\frac{dE}{dt}=\nabla_{\mathbf k}E\cdot\frac{d\mathbf k}{dt}
=\hbar(\mathbf v-\mathbf v_\perp)\cdot\frac{\mathbf F}{\hbar}
=\mathbf F\cdot\mathbf v=Fv_F .
$$

Since $F$ is constant, it can be taken outside the time integral:

$$
E(\mathbf k_1)-E(\mathbf k_0)=F\int_0^\tau v_F\,dt=F\tau\langle v_F\rangle .
$$

Division by $F\tau$ proves the claim. The integral of $v_F$ is the net displacement $\Delta x_F$ along the force, so $\Delta x_F=\Delta E/F$ as well.

The proof uses neither a parabolic nor an isotropic band. It needs $E$ to be continuous along the path and differentiable except at isolated points. At a kink the integral is split in two, and the energies at the joint cancel. This covers the function $E$ only. In a crystal a kink usually marks a point where two bands touch, and an electron driven through such a point can pass into the other band. The premise of a single band then fails: the Landau–Zener probability of part (e) tends to 1 as the gap closes at fixed $P$.

**Where the two equations come from.** Write the full Hamiltonian as $H=H_0-\mathbf F\cdot\mathbf r$, where $H_0$ describes the perfect crystal. Let $T_{\mathbf R}$ shift a wave function by a lattice vector, $T_{\mathbf R}\psi(\mathbf r)=\psi(\mathbf r+\mathbf R)$. It commutes with $H_0$, while $T_{\mathbf R}\,\mathbf r=(\mathbf r+\mathbf R)\,T_{\mathbf R}$. Hence $[H,T_{\mathbf R}]=\mathbf F\cdot\mathbf R\,T_{\mathbf R}$, and

$$
\frac{d}{dt}\langle T_{\mathbf R}\rangle=\frac{i}{\hbar}\langle[H,T_{\mathbf R}]\rangle
=\frac{i}{\hbar}\,\mathbf F\cdot\mathbf R\,\langle T_{\mathbf R}\rangle .
$$

So $\langle T_{\mathbf R}\rangle$ acquires the phase $\mathbf F\cdot\mathbf R\,t/\hbar$. For a narrow packet $\langle T_{\mathbf R}\rangle$ has the phase $\mathbf k\cdot\mathbf R$, up to a constant set by the packet. Therefore $\mathbf k$ advances by $\mathbf Ft/\hbar$.

The velocity along the force follows from conservation of the total energy $\langle H\rangle$:

$$
\Delta\langle H_0\rangle=\mathbf F\cdot\Delta\langle\mathbf r\rangle=F\tau\langle v_F\rangle. \tag{1}
$$

For a narrow packet in one band, $\langle H_0\rangle=E(\mathbf k)$, and (1) is again the result. It also shows which energy is meant. The band energy changes, and the potential energy $-\mathbf F\cdot\mathbf r$ changes by the opposite amount.

**What the law leaves open.** It says nothing about motion across the force. In a band with $E(k_x,k_y)=E(k_x,-k_y)$ and a force along $x$, reversing $k_y$ leaves $\Delta E$ unchanged but reverses the sideways band velocity.

**An anisotropic case.** In atomic units, take a cubic lattice of unit spacing with the band

$$
\begin{aligned}
E={}&-0.10\cos k_x-0.04\cos k_y-0.02\cos k_z\\
&+0.015\cos(k_x+k_y)+0.01\cos(k_y-k_z).
\end{aligned}
$$

Let $\mathbf k_0=(0.3,-0.5,0.8)$, $\mathbf F=(0.010,0.004,-0.007)$ and $\tau=150$. Numerical integration of the velocity over time gives a mean of 0.0494509 along the force. The energy gain gives the same number.

**A full Bloch period.** If $\mathbf F\tau/\hbar$ is a reciprocal lattice vector, $\mathbf k_1$ and $\mathbf k_0$ describe the same state. Then $\Delta E=0$ and the mean velocity along the force vanishes, however large the velocity was on the way.

A wave packet on a chain shows both cases. With $\hbar$, the site spacing and the nearest-neighbour hopping set to one, let $E=-2\cos k-0.4\cos2k$ and $F=0.05$. The packet starts at $k_0=0.4$ with a position spread of 20 sites. In a time 30, $k$ advances by 1.5, to 1.9, and the law predicts

$$
\frac{E(1.9)-E(0.4)}{0.05\times30}=\frac{0.9630+2.1208}{1.5}=2.0558 .
$$

The Schrödinger equation gives 2.0548. The difference comes from the width of the packet. Its spread in $k$ is $\sigma_k=1/(2\times20)=0.025$, and a Gaussian average multiplies $\cos nk$ by $e^{-n^2\sigma_k^2/2}$. The two cosine terms contribute 2.4887 and 0.5951 to the energy gain. They shrink by the fractions $3.1\times10^{-4}$ and $1.25\times10^{-3}$, so the gain falls from 3.0838 to 3.0822, and $3.0822/1.5=2.0548$. After a full period, $\tau=2\pi/F$, the mean velocity of the packet is below $10^{-6}$ in size.

### (b) Several flights

Flight $i$ lasts $\tau_i$, gains $\Delta E_i$ and has mean velocity $v_i=\Delta E_i/(F\tau_i)$. An instantaneous collision changes $\mathbf k$ but not the position. The total displacement is therefore the sum over flights, and

$$
\langle v_F\rangle=\frac{\sum_i v_i\tau_i}{\sum_i\tau_i}
=\frac{\sum_i\Delta E_i}{F\sum_i\tau_i}. \tag{2}
$$

The gains must be added before the division. The plain average of the $v_i$ would give a short flight the same weight as a long one. Energy changed in collisions does not belong in the sum, because no work is done by $\mathbf F$ there.

Over a long run in which the electron's energy stays bounded, gains and collision losses must balance apart from a remainder that does not grow with time. Equation (2) then becomes a power balance: $F\langle v_F\rangle$ is the average power handed over in collisions.

### (c) The Kane band

Differentiate the dispersion relation with respect to $k_x$:

$$
(1+2\alpha E)\frac{\partial E}{\partial k_x}=\frac{\hbar^2k_x}{m}
\quad\Rightarrow\quad
v_x=\frac{\hbar k_x}{m(1+2\alpha E)} .
$$

Integrating this over time is possible but unnecessary. Write the dispersion relation at both ends and subtract. The force does not change $k_y$ and $k_z$, so they cancel on the right:

$$
E_1-E_0+\alpha(E_1^2-E_0^2)=\frac{\hbar^2}{2m}\left(k_{1x}^2-k_{0x}^2\right).
$$

Both sides factorize:

$$
(E_1-E_0)\left[1+\alpha(E_0+E_1)\right]=\frac{\hbar^2}{2m}(k_{1x}-k_{0x})(k_{1x}+k_{0x}).
$$

Now divide by $F\tau=\hbar(k_{1x}-k_{0x})$ and by the square bracket. With the result of part (a),

$$
\langle v_x\rangle=\frac{\hbar\,(k_{0x}+k_{1x})}{2m\left[1+\alpha(E_0+E_1)\right]}. \tag{3}
$$

**Limits.** For $\tau\to0$ the two ends merge and (3) becomes $\hbar k_x/[m(1+2\alpha E)]$, the instantaneous velocity. The ratio $\Delta E/(F\tau)$ takes the form $0/0$ there, while (3) stays regular.

For $\alpha=0$ it becomes $\hbar(k_{0x}+k_{1x})/2m$. This is the average of the end velocities, as expected when velocity grows linearly in time.

For large positive $k_{0x}$ and $k_{1x}$ with fixed transverse components, $\alpha E^2\approx\hbar^2k_x^2/2m$, so $E\approx\hbar k_x/\sqrt{2m\alpha}$. Inserting this in (3) and dropping the 1 gives $\langle v_x\rangle\to1/\sqrt{2m\alpha}$. The Kane velocity saturates, whereas the parabolic velocity grows without bound.

**Comparison with the end velocities.** Put $s=1+2\alpha E$, so that $v_x=\hbar k_x/(ms)$ and $1+\alpha(E_0+E_1)=(s_0+s_1)/2$. Since $\hbar k_x/m=sv_x$ at each end, (3) reads

$$
\langle v_x\rangle=\frac{s_0v_0+s_1v_1}{s_0+s_1}.
$$

The mean is thus an average of the end velocities with weights $s_0$ and $s_1$. Subtracting the plain average,

$$
\langle v_x\rangle-\frac{v_0+v_1}{2}
=\frac{(s_1-s_0)(v_1-v_0)}{2(s_0+s_1)} . \tag{4}
$$

To find the sign, use $s^2=1+4\alpha E(1+\alpha E)=1+2\alpha\hbar^2k^2/m$. At fixed $k_y$ and $k_z$ this has the form $s^2=c^2+bk_x^2$, with $b=2\alpha\hbar^2/m$ and $c^2\ge1$. The derivative of $k_x/s$ is $c^2/s^3>0$, so $v_x$ rises throughout the flight and $v_1>v_0$. The plain average is therefore too low when the electron gains energy and too high when it loses energy. The two averages agree if $E_0=E_1$, and then both vanish for a flight of nonzero duration.

### (d) Numbers for GaAs

A field of 20 kV/cm gives a force of 0.002 eV/nm. With $\hbar=0.6582$ eV fs and $A=\hbar^2/2m=0.5687$ eV nm$^2$, flight A has

$$
k_{1x}=-0.1000+\frac{0.002\times200}{0.6582}=0.5077\ \text{nm}^{-1}.
$$

The positive root of the Kane relation is

$$
E=\frac{\sqrt{1+4\alpha Ak^2}-1}{2\alpha},\qquad \alpha=0.7042\ \text{eV}^{-1}.
$$

At the start $k^2=0.0500$ nm$^{-2}$, which gives $E_0=27.9$ meV. At the end $k^2=0.2978$ nm$^{-2}$, which gives $E_1=152.9$ meV. The gain is 125.0 meV, so

$$
\langle v_x\rangle_A=\frac{0.1250\ \text{eV}}{0.002\times200\ \text{eV fs/nm}}
=0.312\ \text{nm/fs}=3.12\times10^7\ \text{cm/s}.
$$

Equation (3) gives the same value from the wavevectors:

$$
\langle v_x\rangle_A=\frac{0.5687}{0.6582}\;\frac{0.4077}{1+0.7042\times0.1808}
=\frac{0.352}{1.127}=0.312\ \text{nm/fs}.
$$

As an independent test, the band velocity was found by numerical differentiation of the energy and averaged over the flight. This time average and the energy gain both give $3.1246\times10^7$ cm/s.

The electron starts against the force, with $v_x=-1.66\times10^7$ cm/s, and ends with $7.22\times10^7$ cm/s. The plain average is $2.78\times10^7$ cm/s, 11% below the true mean. Equation (4) accounts for the gap. With $s_0=1.039$, $s_1=1.215$ and $v_1-v_0=8.88\times10^7$ cm/s, its right side is $0.35\times10^7$ cm/s.

A parabolic band with the same mass, starting wavevector, force and duration gives $3.52\times10^7$ cm/s. This is larger by the factor 1.127 in the denominator above.

The net displacement along the force is $0.125/0.002=62.5$ nm. The distance covered back and forth along this axis is greater, because the electron first moves backwards. Its mean sideways velocity, $3.19\times10^7$ cm/s, had to be found from the band velocity itself.

Flight B ends at $k_x=0.4019$ nm$^{-1}$. Its energy rises from 40.1 to 91.6 meV, a gain of 51.5 meV in 50 fs, so its mean velocity is $5.15\times10^7$ cm/s. For the two flights together, (2) gives

$$
\langle v_x\rangle_{A+B}=\frac{0.1250+0.0515}{0.002\times250}
=0.353\ \text{nm/fs}=3.53\times10^7\ \text{cm/s}.
$$

The unweighted mean of the two velocities is $4.14\times10^7$ cm/s, 17% too high, because the faster flight is the shorter one.

### (e) When other bands take part

A two-band model makes the question concrete:

$$
H_0=\mathbf h\cdot\boldsymbol\sigma,\qquad
\mathbf h=\left(Pk_x,\;Pk_y,\;E_g/2\right),\qquad P^2=AE_g .
$$

Its upper energy, measured from the band edge, obeys $(E+E_g/2)^2=E_g^2/4+P^2k^2$. Hence $E(1+E/E_g)=Ak^2$, which is the Kane band with $\alpha=1/E_g$. The velocity operator is $(P/\hbar)(\sigma_x,\sigma_y)$.

**Weak force.** The vector $\mathbf n=\langle\boldsymbol\sigma\rangle$ obeys $\dot{\mathbf n}=(2/\hbar)\,\mathbf h\times\mathbf n$. In the upper band $\mathbf n$ nearly follows $\hat{\mathbf h}=\mathbf h/h$. Put $\mathbf n=\hat{\mathbf h}+\boldsymbol\delta$ and keep first order in the force, leaving out fast oscillations:

$$
\frac{d\hat{\mathbf h}}{dt}=\frac{2h}{\hbar}\,\hat{\mathbf h}\times\boldsymbol\delta
\quad\Rightarrow\quad
\boldsymbol\delta=-\frac{\hbar}{2h}\,\hat{\mathbf h}\times\frac{d\hat{\mathbf h}}{dt}
=-\frac{\hbar}{2h^3}\,\mathbf h\times\dot{\mathbf h}.
$$

Here $\dot{\mathbf h}=(PF/\hbar,0,0)$, so $\delta_x=0$ and $\delta_y=-E_gPF/(4h^3)$. The extra velocity is sideways, with size $P^2E_gF/(4\hbar h^3)$. It is the Berry-curvature velocity, an instance of $\mathbf v_\perp$ in part (a).

For flight A, the time-dependent Schrödinger equation gives an extra mean sideways speed of $0.0193\times10^7$ cm/s, and so does this formula. Along the force it gives $3.1245\times10^7$ cm/s, in agreement with the one-band law to within 3 parts in $10^5$. The model serves here to test the law; its sideways velocity is not a prediction for GaAs.

**Strong force.** Now let $F=1$ eV/nm, 500 times larger, and sweep $k_x$ from $-40$ to $40$ nm$^{-1}$ at $k_y=0$. This is far outside the range where the model could describe a crystal, but it makes the failure plain. The end energies in the upper band are equal, so the one-band law predicts zero mean velocity. The Schrödinger equation gives $-2.34\times10^7$ cm/s.

The reason is tunnelling to the lower band. The computed probability is $p=0.1716$, equal to the Landau–Zener value $\exp[-\pi E_g^2/(4PF)]$ with $P=0.899$ eV nm. At the end of the sweep the bands lie $2h=71.9$ eV apart, so $\langle H_0\rangle$ changes by $-0.1716\times71.9=-12.34$ eV. The sweep lasts $80\times0.6582=52.66$ fs, and (1) gives $-12.34/52.66=-0.234$ nm/fs, as found. The energy balance survives; reading the energy from a single band does not.

### (f) The real case

The gap is a rough room-temperature value, while the mass is nearer its low-temperature value. With $\alpha=0.60$ eV$^{-1}$ and all else fixed, the mean velocity of flight A becomes $3.17\times10^7$ cm/s, a rise of 1.6%. The mass matters more: with a room-temperature value near $0.063\,m_e$ and $\alpha=1/E_g$, the mean velocity is $3.30\times10^7$ cm/s, a rise of 5.7%. The three-digit velocities of part (d) therefore belong to the model and describe GaAs only to several per cent. Three neglected processes play almost no part in this flight:

- Its end energy is 0.53 of a rough 0.29 eV separation from the L valleys. Absorbing a phonon of 36 meV would raise it only to 0.19 eV, still too low for a transfer.
- It is 0.11 of the gap, too little to create an electron–hole pair.
- In the two-band model the Landau–Zener exponent for a full sweep is 938, and the abrupt start of the flight mixes in the lower band by only a few parts in $10^6$. Transfer to the lower band is therefore negligible.

Collisions matter more. A golden-rule estimate for polar-optical phonons at 300 K uses a phonon energy of 36 meV, relative permittivities 10.9 and 12.9, and unit Bloch overlap. The scattering rate at the end of flight A is about 9.5 ps$^{-1}$, and the chance of surviving 200 fs is about 0.31. With the overlap factor of the Kane band in place of unity, these become about 8.9 ps$^{-1}$ and 0.32. Such a flight is thus quite possible, though other scattering lowers the chance. The rate corresponds to a level broadening of about 6 meV, or 5% of the energy gained. That is a scale for the blurring of a sharp band energy, not a computed velocity error.

In a short transistor channel, the field may also vary over the 62 nm of flight A. For a static force along $x$ that varies with $x$, the energy gain is $\bar F\Delta x$, where $\bar F$ is the average over the net displacement. Using an assumed force $F$ then returns $\bar F/F$ times the true mean velocity. If $\bar F$ is 10% above $F$, the velocity comes out 10% too high.

Nor is the two-flight average a drift velocity for GaAs at this field. In bulk material many electrons move to the slower L valleys, and the steady drift velocity is roughly $10^7$ cm/s. Equation (2) still applies in a simulation of that state, provided the sum includes all flights in all valleys. The main values are in the numerical output below.

## Computed results

```
Mass: 0.067 electron masses
Gap: 1.42 eV
Kane alpha = 1/gap: 0.7042 1/eV
A = hbar^2/(2m): 0.5687 eV nm^2
hbar: 0.658212 eV fs
Field: 20 kV/cm
Force: 0.002 eV/nm
Flight A: duration 200 fs, ky 0.20 1/nm
  kx start -0.1000, end 0.5077 1/nm
  energy start 27.885, end 152.869, gain 124.984 meV
  mean vx from energy gain: 3.1246 1e7 cm/s
  mean vx from time average: 3.1246 1e7 cm/s
  path along force: 62.49 nm
Flight B: duration 50 fs, ky -0.10 1/nm
  kx start 0.2500, end 0.4019 1/nm
  energy start 40.095, end 91.636, gain 51.541 meV
  mean vx from energy gain: 5.1541 1e7 cm/s
  mean vx from time average: 5.1541 1e7 cm/s
  path along force: 25.77 nm
A: transverse mean vy, time average: 3.194 1e7 cm/s
A: vx at start: -1.663 1e7 cm/s
A: vx at end: 7.218 1e7 cm/s
A: average of end velocities: 2.778 1e7 cm/s
A: parabolic-band mean vx: 3.522 1e7 cm/s
A+B: total gain/(force x total time): 3.53 1e7 cm/s
A+B: unweighted mean of flight means: 4.139 1e7 cm/s
A: two-band quantum mean vx: 3.12452 1e7 cm/s
A: extra transverse speed, quantum: 0.0193 1e7 cm/s
A: extra transverse speed, Berry formula: 0.0193 1e7 cm/s
Chain: packet mean velocity: 2.0548 sites x hopping/hbar
Chain: energy-gain velocity: 2.0558 sites x hopping/hbar
Chain: full-period velocity below 1e-6 (same unit): True
3D band: mean velocity, time average: 0.0494509 atomic units
3D band: mean velocity, energy gain: 0.0494509 atomic units
Tunnelling test: force: 1 eV/nm
Tunnelling test: transfer probability: 0.1716
Tunnelling test: Landau-Zener probability: 0.1716
Tunnelling test: quantum mean vx: -2.344 1e7 cm/s
Tunnelling test: one-band prediction: 0 1e7 cm/s
A: phonon scattering rate at end: 9.47 1/ps
A: survival without phonon scattering: 0.307
A: level broadening hbar x rate: 6.24 meV
A: end energy / L-valley separation: 0.527
A: end energy / gap: 0.108
A: Landau-Zener exponent: 938
A: mean vx with alpha = 0.60 1/eV: 3.174 1e7 cm/s
```
